# Complex transfer length and input impedance of a capacitive contact: test program

```python
# Result under test: a contact on a resistive sheet, with interface resistance
# and capacitance in parallel, has for signals exp(+i*omega*t)
#   lam = L_T / sqrt(1 + i*omega*tau),   Z = (Rs*lam/W) * coth(d/lam),
#   L_T = sqrt(rho_c/Rs),  tau = rho_c*C_c.
# Rs: sheet resistance (ohm per square), rho_c: specific contact resistivity
# (ohm cm2), C_c: interface capacitance (F/cm2), W, d: contact width and length.
# Lengths are in cm inside the program unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy import integrate, optimize, special, sparse
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.sparse.linalg import spsolve

# ---------- inputs (rough values for a silicide on n+ silicon) ----------
UM = 1e-4
q = sc.e
Rs, rho_c = 100.0, 1e-6
W, d, gap, thick = 10 * UM, 2 * UM, 1 * UM, 0.2 * UM
donors, barrier, eps_r, T = 3e19, 0.6, 11.7, 300.0
eps = eps_r * sc.epsilon_0 / 100            # F/cm
w_dep = np.sqrt(2 * eps * barrier / (q * donors))
C_c = eps / w_dep
tau = rho_c * C_c
L_T = np.sqrt(rho_c / Rs)
f_tau = 1 / (2 * np.pi * tau)
w_tau = 1 / tau


# ---------- derived formulas ----------
def lam(omega):
    return L_T / np.sqrt(1 + 1j * omega * tau)


def z_in(omega, length=d):
    x = lam(omega)
    return Rs * x / W / np.tanh(length / x)


def alpha_beta(omega):
    root = np.sqrt(1 + (omega * tau) ** 2)
    return np.sqrt((root + 1) / 2) / L_T, np.sqrt((root - 1) / 2) / L_T


def parallel_cap(length):
    u = length / L_T
    return tau / (2 * z_in(0, length).real) * (1 + 2 * u / np.sinh(2 * u))


def step_response(t, length=d):
    n = np.arange(0, 400)
    a = 1 + (n * np.pi * L_T / length) ** 2
    c = np.where(n == 0, 1.0, 2.0)
    fading = np.sum(c * np.exp(-a * t / tau) / a)
    return z_in(0, length).real - rho_c / (W * length) * fading


# ---------- discretized networks, built from local current balance ----------
def solve_chain(shunt, link, source):
    n = len(shunt)
    bands = np.zeros((3, n), complex)
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1] = shunt + 2 * link
    bands[1, 0] -= link
    bands[1, -1] -= link
    return solve_banded((1, 1), bands, source)


def admittance(omega):
    return 1 / rho_c + 1j * omega * C_c


def ladder(omega, length=d, n=4000):
    dx = length / n
    shunt = np.full(n, W * dx * admittance(omega))
    source = np.zeros(n, complex)
    source[0] = 1
    v = solve_chain(shunt, W / (Rs * dx), source)
    return v[0] + Rs * dx / (2 * W), v, dx


# input impedance, end impedance and stored energy
for ratio in (0, 0.1, 1, 4, 20):
    om = ratio * w_tau
    z_num, v, dx = ladder(om)
    assert abs(z_num / z_in(om) - 1) < 1e-5
    z_end = Rs * lam(om) / (W * np.sinh(d / lam(om)))
    assert abs(v[-1] / z_end - 1) < 1e-5
    stored = om * C_c * W * np.sum(abs(v) ** 2) * dx
    assert abs(z_in(om).imag + stored) < 1e-5 * abs(z_in(om))

# complex decay constant read from the profile in a long contact
for ratio in (0.3, 1, 4):
    _, v, dx = ladder(ratio * w_tau, 12 * L_T, 6000)
    i, j = 500, 1500
    k_num = np.log(v[i] / v[j]) / ((j - i) * dx)
    a, b = alpha_beta(ratio * w_tau)
    assert abs(k_num - (a + 1j * b)) < 1e-4 * abs(k_num)

# limits: high frequency, short contact, low-frequency capacitance
z_hi = ladder(1e4 * w_tau)[0]
assert abs(z_hi / (Rs * L_T / W / np.sqrt(1e4j)) - 1) < 1e-3
assert abs(np.degrees(np.angle(z_hi)) + 45) < 0.1
short = 0.2 * L_T
z_short = 1 / (admittance(w_tau) * W * short) + Rs * short / (3 * W)
assert abs(ladder(w_tau, short)[0] / z_short - 1) < 2e-4
for length in (0.2 * L_T, d, 8 * L_T):
    om = 1e-3 * w_tau
    c_num = (1 / ladder(om, length)[0]).imag / om
    assert abs(c_num / parallel_cap(length) - 1) < 1e-4
    z0, v, dx = ladder(0, length)
    c_energy = C_c * W * np.sum(v.real ** 2) * dx / z0.real ** 2
    assert abs(c_energy / parallel_cap(length) - 1) < 1e-4


# time domain: relaxation rates and response to a unit current step
def network_modes(length, n=800):
    dx = length / n
    link, cap = W / (Rs * dx), C_c * W * dx
    diag = np.full(n, W * dx / rho_c + 2 * link)
    diag[[0, -1]] -= link
    rates, vec = eigh_tridiagonal(diag / cap, np.full(n - 1, -link / cap))
    return rates, vec[0] ** 2 / cap, Rs * dx / (2 * W)


rates, weight, half_cell = network_modes(d)
expected = (1 + (np.arange(4) * np.pi * L_T / d) ** 2) / tau
assert np.allclose(rates[:4], expected, rtol=1e-4)
for t in (0.2 * tau, tau, 3 * tau):
    num = half_cell + np.sum(weight * (1 - np.exp(-rates * t)) / rates)
    assert abs(num / step_response(t) - 1) < 1e-3
rates_l, weight_l, half_l = network_modes(10 * L_T)
for t in (0.3 * tau, tau):
    num = half_l + np.sum(weight_l * (1 - np.exp(-rates_l * t)) / rates_l)
    law = Rs * L_T / W * special.erf(np.sqrt(t / tau))
    assert abs(num / law - 1) < 2e-3


# complete two-contact structure: left metal at 1 V, right metal at 0 V
def two_contacts(omega, spacing):
    dx = d / 1000
    n_gap = int(round(spacing / dx))
    shunt = np.full(2000 + n_gap, W * dx * admittance(omega))
    shunt[1000:1000 + n_gap] = 0
    metal = np.zeros(len(shunt))
    metal[:1000] = 1
    v = solve_chain(shunt, W / (Rs * dx), shunt * metal)
    return 1 / np.sum(shunt[:1000] * (1 - v[:1000]))


for spacing in (gap, 3 * gap):
    z_tot = Rs * spacing / W + 2 * z_in(w_tau)
    assert abs(two_contacts(w_tau, spacing) / z_tot - 1) < 1e-4


# inversion of a measured impedance, and uniqueness of its root
def shape(p):
    return 1 / (np.sqrt(p) * np.tanh(np.sqrt(p)))


intercept = two_contacts(w_tau, gap) - Rs * gap / W
g_meas = W * intercept / 2 / (Rs * d)
p_root = optimize.newton(lambda p: shape(p) - g_meas, 1 / g_meas ** 2)
y_found = p_root / (Rs * d ** 2)
rho_found, C_found = 1 / y_found.real, y_found.imag / w_tau
assert abs(rho_found / rho_c - 1) < 1e-3
assert abs(C_found / C_c - 1) < 1e-3
rng = np.random.default_rng(1)
size = 10 ** rng.uniform(-2, 2, (2, 3000))
p1, p2 = size * np.exp(1j * rng.uniform(0.02, 1.55, (2, 3000)))
assert np.all(((shape(p1) - shape(p2)) / (p1 - p2)).imag > 0)


# ---------- layer of finite thickness, solved in two dimensions ----------
def z_layer(omega, t_layer, nz=20):
    hx, lead = 0.01 * UM, 1 * UM
    n_lead, n_con = int(round(lead / hx)), int(round(d / hx))
    nx, hz, rho = n_lead + n_con, t_layer / nz, Rs * t_layer

    def lap(n):
        main = np.full(n, 2.0)
        main[[0, -1]] = 1
        off = -np.ones(n - 1)
        return sparse.diags([off, main, off], [-1, 0, 1])

    top = np.zeros((nx, nz), complex)
    top[n_lead:, -1] = W * hx / (1 / admittance(omega) + rho * hz / 2)
    mat = (W * hz / (rho * hx) * sparse.kron(lap(nx), sparse.eye(nz))
           + W * hx / (rho * hz) * sparse.kron(sparse.eye(nx), lap(nz))
           + sparse.diags(top.ravel()))
    source = np.zeros((nx, nz), complex)
    source[0] = 1 / nz
    v = spsolve(mat.tocsc(), source.ravel()).reshape(nx, nz)
    return v[0].mean() + Rs * hx / (2 * W) - Rs * lead / W


def z_thick_estimate(omega, t_layer):
    x = np.sqrt((1 / admittance(omega) + Rs * t_layer ** 2 / 3) / Rs)
    return Rs * x / W / np.tanh(d / x)


w_300 = 2 * np.pi * 300e9
layer_error = {}
for name, om in (("f_tau", w_tau), ("300 GHz", w_300)):
    z2 = z_layer(om, thick)
    layer_error[name] = abs(z2 / z_in(om) - 1)
    assert abs(z2 - z_thick_estimate(om, thick)) < 0.3 * abs(z2 - z_in(om))
thin_error = abs(z_layer(w_300, thick / 4) / z_in(w_300) - 1)
assert thin_error < 0.15 * layer_error["300 GHz"]

# ---------- size of other neglected effects ----------
kT = sc.k * T / q


def fermi(j, eta):
    val = integrate.quad(lambda x: x ** j / (1 + np.exp(x - eta)), 0, 60)[0]
    return val / special.gamma(j + 1)


dos_mass = 1.08 * sc.m_e
N_c = 2 * (2 * np.pi * dos_mass * sc.k * T / sc.h ** 2) ** 1.5 * 1e-6
eta = optimize.brentq(lambda e: fermi(0.5, e) - donors / N_c, -5, 10)
tail = kT * fermi(1.5, eta) / fermi(0.5, eta)
cap_ratio = np.sqrt(barrier / (barrier + kT * eta - tail))


def tunnel_energy(mass):
    return sc.hbar / 2 * np.sqrt(donors * 1e6 / (mass * sc.m_e * eps * 100))


E00 = tunnel_energy(0.26)


def slope_energy(temp):
    return E00 / np.tanh(E00 * q / (sc.k * temp))


rho_400 = np.exp(barrier / slope_energy(400) - barrier / slope_energy(T))
field = 2 * barrier / w_dep
image = np.sqrt(q * field / (4 * np.pi * eps))
mobility = 1 / (q * donors * Rs * thick)
t_scatter = mobility * 1e-4 * 0.26 * sc.m_e / q
t_plasma = sc.hbar / (2 * E00 * q)
R_metal = 5.0
inductive = w_tau * sc.mu_0 * W / 100 / Rs
k_pad = gap / (gap + 2 * d)
C_pad = (sc.epsilon_0 / 100 * (1 + eps_r) / 2 * W
         * special.ellipk(1 - k_pad ** 2) / special.ellipk(k_pad ** 2))
z_total = Rs * gap / W + 2 * z_in(w_tau)
I_test = 1e-4
V_test = I_test * z_in(0).real

# static reading of a resistance taken at f_tau
L_app = optimize.brentq(
    lambda x: Rs * x / W / np.tanh(d / x) - z_in(w_tau).real, 1e-6, 1e-3)

# ---------- output ----------
print(f"Rs = {Rs:.0f} ohm/sq, rho_c = {rho_c:.1e} ohm cm2")
print(f"W = {W/UM:.0f} um, d = {d/UM:.0f} um, gap = {gap/UM:.0f} um, "
      f"layer = {thick/UM*1000:.0f} nm")
print(f"donors = {donors:.1e} cm-3, barrier = {barrier} eV, "
      f"eps_r = {eps_r}, T = {T:.0f} K")
print(f"depletion width = {w_dep*1e7:.2f} nm")
print(f"C_c = {C_c*1e6:.3f} uF/cm2")
print(f"L_T = {L_T/UM:.3f} um, d/L_T = {d/L_T:.2f}")
print(f"tau = {tau*1e12:.3f} ps, f_tau = {f_tau/1e9:.1f} GHz")
print(f"R0 = {z_in(0).real:.3f} ohm")
for f in (1e9, 1e10, 3e10, f_tau, 3e11):
    om = 2 * np.pi * f
    x, z = lam(om), z_in(om)
    a, b = alpha_beta(om)
    print(f"f = {f/1e9:.1f} GHz: omega*tau = {om*tau:.4f}, lambda = "
          f"{x.real/UM:.4f} {x.imag/UM:+.4f}i um")
    print(f"   decay length = {1/a/UM:.4f} um, beta = {b*UM:.4f} rad/um")
    print(f"   Z = {z.real:.3f} {z.imag:+.3f}i ohm, "
          f"phase = {np.degrees(np.angle(z)):.2f} deg")
print(f"low-frequency parallel capacitance = {parallel_cap(d)*1e15:.1f} fF")
print(f"full-area capacitance C_c*W*d = {C_c*W*d*1e15:.1f} fF")
print(f"R0*C_p/tau = {z_in(0).real*parallel_cap(d)/tau:.4f}")
print(f"slowest two relaxation times = {1e12/rates[0]:.3f}, "
      f"{1e12/rates[1]:.3f} ps")
print(f"step response V/I at t = tau: {step_response(tau):.3f} ohm")
print(f"Z_T at f_tau = {z_total.real:.3f} {z_total.imag:+.3f}i ohm")
print(f"static reading of Re Z at f_tau: L_T = {L_app/UM:.3f} um, "
      f"rho_c = {Rs*L_app**2:.3e} ohm cm2")
print(f"complex inversion: rho_c = {rho_found:.4e} ohm cm2, "
      f"C_c = {C_found*1e6:.3f} uF/cm2")
print("Neglected effects:")
for name, err in layer_error.items():
    print(f"layer thickness, change of Z at {name}: {100*err:.2f} %")
print(f"same at 300 GHz, layer four times thinner, last digit not mesh-converged: {100*thin_error:.3f} %")
print(f"silicide sheet {R_metal:.0f} ohm/sq: R_metal/Rs = "
      f"{100*R_metal/Rs:.1f} %")
print(f"inductive/resistive at f_tau, return at distance W, wide-plate upper bound: "
      f"{100*inductive:.1f} %")
print(f"capacitance between contact metals, long-strip formula = {C_pad*1e15:.2f} fF, omega*C*|Z_T| at f_tau = "
      f"{100*w_tau*C_pad*abs(z_total):.2f} %")
print(f"Fermi level above band edge = {1000*kT*eta:.1f} meV, "
      f"carrier tail = {1000*tail:.1f} meV")
print(f"C_c with both / C_c used = {cap_ratio:.4f}")
print(f"depletion width / layer = {100*w_dep/thick:.1f} %")
print(f"kT = {1000*kT:.1f} meV, E00 (mass 0.26) = {1000*E00:.1f} meV")
print(f"E00 for masses 0.19 and 0.92 = {1000*tunnel_energy(0.19):.1f}, "
      f"{1000*tunnel_energy(0.92):.1f} meV")
print(f"rho_c(400 K)/rho_c(300 K), exponential only = {rho_400:.2f}")
print(f"peak field = {field/1e6:.2f} MV/cm, image lowering = {image:.3f} eV")
print(f"mobility implied = {mobility:.0f} cm2/Vs")
print(f"scattering time = {t_scatter*1e15:.1f} fs, "
      f"barrier time = {t_plasma*1e15:.1f} fs")
print(f"signal {I_test*1e3:.1f} mA: V = {V_test*1e3:.2f} mV, "
      f"V/E0 = {100*V_test/slope_energy(T):.2f} %")
print("tests ok")
```

Output:

```
Rs = 100 ohm/sq, rho_c = 1.0e-06 ohm cm2
W = 10 um, d = 2 um, gap = 1 um, layer = 200 nm
donors = 3.0e+19 cm-3, barrier = 0.6 eV, eps_r = 11.7, T = 300 K
depletion width = 5.09 nm
C_c = 2.037 uF/cm2
L_T = 1.000 um, d/L_T = 2.00
tau = 2.037 ps, f_tau = 78.1 GHz
R0 = 10.373 ohm
f = 1.0 GHz: omega*tau = 0.0128, lambda = 0.9999 -0.0064i um
   decay length = 1.0000 um, beta = 0.0064 rad/um
   Z = 10.372 -0.076i ohm, phase = -0.42 deg
f = 10.0 GHz: omega*tau = 0.1280, lambda = 0.9939 -0.0633i um
   decay length = 0.9980 um, beta = 0.0639 rad/um
   Z = 10.288 -0.751i ohm, phase = -4.17 deg
f = 30.0 GHz: omega*tau = 0.3840, lambda = 0.9500 -0.1761i um
   decay length = 0.9827 um, beta = 0.1887 rad/um
   Z = 9.694 -2.033i ohm, phase = -11.84 deg
f = 78.1 GHz: omega*tau = 1.0000, lambda = 0.7769 -0.3218i um
   decay length = 0.9102 um, beta = 0.4551 rad/um
   Z = 7.643 -3.382i ohm, phase = -23.87 deg
f = 300.0 GHz: omega*tau = 3.8397, lambda = 0.3972 -0.3070i um
   decay length = 0.6345 um, beta = 1.2181 rad/um
   Z = 3.985 -3.058i ohm, phase = -37.49 deg
low-frequency parallel capacitance = 112.6 fF
full-area capacitance C_c*W*d = 407.4 fF
R0*C_p/tau = 0.5733
slowest two relaxation times = 2.037, 0.587 ps
step response V/I at t = tau: 8.444 ohm
Z_T at f_tau = 25.286 -6.764i ohm
static reading of Re Z at f_tau: L_T = 0.757 um, rho_c = 5.724e-07 ohm cm2
complex inversion: rho_c = 1.0000e-06 ohm cm2, C_c = 2.037 uF/cm2
Neglected effects:
layer thickness, change of Z at f_tau: 0.92 %
layer thickness, change of Z at 300 GHz: 2.42 %
same at 300 GHz, layer four times thinner, last digit not mesh-converged: 0.165 %
silicide sheet 5 ohm/sq: R_metal/Rs = 5.0 %
inductive/resistive at f_tau, return at distance W, wide-plate upper bound: 6.2 %
capacitance between contact metals, long-strip formula = 1.07 fF, omega*C*|Z_T| at f_tau = 1.37 %
Fermi level above band edge = 11.2 meV, carrier tail = 30.6 meV
C_c with both / C_c used = 1.0166
depletion width / layer = 2.5 %
kT = 25.9 meV, E00 (mass 0.26) = 58.3 meV
E00 for masses 0.19 and 0.92 = 68.2, 31.0 meV
rho_c(400 K)/rho_c(300 K), exponential only = 0.64
peak field = 2.36 MV/cm, image lowering = 0.170 eV
mobility implied = 104 cm2/Vs
scattering time = 15.4 fs, barrier time = 5.6 fs
signal 0.1 mA: V = 1.04 mV, V/E0 = 1.74 %
tests ok
```
